# Band inversion as a massive Dirac transition in AB-stacked MoTe2/WSe2: a numerical check

```python
"""Massive Dirac transition in one valley of AB-stacked MoTe2/WSe2.

Result under test: lowering the WSe2 hole band through the MoTe2 hole band
closes the gap only at the moire corner kappa, as a Dirac point, and changes
the Chern number of the lowest hole band from 0 to -1 (to +1 in the other valley).

Symbols (hole energies in meV, lengths in nm):
  q_j      three corner vectors, rotated by 120 degrees; kappa = q_0
  g_j      moire reciprocal vectors q_(j+1) - q_j
  V, PHI   MoTe2 hole potential -2 V sum_j cos(g_j.r + PHI)
  w        tunnelling w sum_j omega^j exp(i q_j.r), omega = exp(2 pi i/3)
  Delta    WSe2 band bottom relative to the MoTe2 bottom without potential
  p        momentum measured from kappa
Chern convention: A = i<u|du>, C = flux/(2 pi).
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, fsolve

HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e21      # hbar^2/2m_e in meV nm^2
A_MOIRE, MASS_M, MASS_W = 5.0, 0.6, 0.4
V, PHI, w = 5.0, np.radians(15), 2.0
OFFSET, LAYER_DISTANCE = 100.0, 0.7
EPS_LAYER, EPS_GATE, BREAKDOWN = 7.0, 3.0, 5.0    # rough; breakdown in MV/cm
EPS_COULOMB, GAP_MONOLAYER, V_WSE2 = 10.0, 1100.0, 2.0
TEMPERATURE, STRAIN, STEP = 1.0, 0.1, 3.0

Q = 4 * np.pi / (3 * A_MOIRE)
angles = 2 * np.pi * np.arange(3) / 3
q = Q * np.column_stack([np.cos(angles), np.sin(angles)])
g = np.roll(q, -1, axis=0) - q
omega = np.exp(2j * np.pi / 3)
phased = w * omega ** np.arange(3)
rotation = np.array([[np.cos(angles[1]), -np.sin(angles[1])],
                     [np.sin(angles[1]), np.cos(angles[1])]])


def make_model(cut, tunnel, depth=V, valley=1, w_depth=0.0):
    """Plane-wave model; both momentum sets are threefold symmetric at p = 0."""
    n = np.arange(-8, 9)
    lattice = np.array([i * g[0] + j * g[1] for i in n for j in n])
    corners = valley * q
    m_set = lattice + corners[0]
    m_set = m_set[np.linalg.norm(m_set, axis=1) < cut * Q]
    w_set = lattice[np.linalg.norm(lattice, axis=1) < cut * Q]
    momenta = np.vstack([m_set, w_set])
    in_m = np.arange(len(momenta)) < len(m_set)
    diff = momenta[:, None] - momenta[None]

    def match(vector):
        return np.linalg.norm(diff - vector, axis=2) < 1e-6

    mm, ww = np.outer(in_m, in_m), np.outer(~in_m, ~in_m)
    fixed = np.zeros(mm.shape, complex)
    for j in range(3):
        up = match(g[j])
        fixed -= depth * np.exp(1j * PHI) * (up & mm)
        fixed -= depth * np.exp(-1j * PHI) * (up.T & mm)
        fixed -= w_depth * ((up | up.T) & ww)
        t = tunnel[j] if valley == 1 else np.conj(tunnel[j])
        hop = match(corners[j]) & np.outer(in_m, ~in_m)
        fixed += t * hop + np.conj(t) * hop.T
    return momenta, np.where(in_m, MASS_M, MASS_W), fixed, in_m


def hamiltonian(model, p, delta):
    momenta, mass, fixed, in_m = model
    p = np.asarray(p, float)
    diagonal = HB * np.sum((momenta + p[..., None, :])**2, axis=-1) / mass
    diagonal = diagonal + delta * (~in_m)
    return fixed + np.eye(len(mass)) * diagonal[..., None, :]


def signed_gap(delta, model):
    """Gap at kappa, positive when the lower state lives in MoTe2."""
    e, u = np.linalg.eigh(hamiltonian(model, [0, 0], delta))
    m_weight = np.sum(abs(u[model[3], 0])**2)
    return (e[1] - e[0]) * (1 if m_weight > 0.5 else -1)


def critical_delta(model):
    return brentq(signed_gap, E0 - 8, E0 + 8, args=(model,), xtol=1e-12)


def direct_gap(model, p, delta):
    e = np.linalg.eigvalsh(hamiltonian(model, p, delta))
    return e[..., 1] - e[..., 0]


def overlap(a, b):
    return np.sum(np.conj(a) * b, axis=-1)


def chern(model, delta, mesh=36):
    s = np.arange(mesh + 1) / mesh - 0.5
    p = s[:, None, None] * g[0] + s[None, :, None] * g[1]
    u = np.linalg.eigh(hamiltonian(model, p, delta))[1][..., 0]
    a, b, c, d = u[:-1, :-1], u[1:, :-1], u[1:, 1:], u[:-1, 1:]
    loop = overlap(a, b) * overlap(b, c) * overlap(c, d) * overlap(d, a)
    return -np.sum(np.angle(loop)) / (2 * np.pi)


# --- Rotation phase of the tunnelling, from orbital Bloch sums about a metal site
def bloch(r, sign):
    total = 0
    for i in range(-7, 8):
        for j in range(-7, 8):
            site = np.array([i + j / 2, j * np.sqrt(3) / 2])
            x, y = r - site
            total += (np.exp(4j * np.pi / 3 * site[0]) * (x + sign * 1j * y)**2
                      * np.exp(-3 * (x * x + y * y)))
    return total


point = np.array([0.23, 0.11])
eigen = {}
for sign in (1, -1):          # MoTe2: orbital +2, spin up; WSe2: both reversed
    spin = np.exp(-1j * sign * np.pi / 3)
    eigen[sign] = spin * bloch(rotation.T @ point, sign) / bloch(point, sign)


def tunnelling(r):
    return np.sum(phased * np.exp(1j * q @ r))


r_test = np.array([0.7, 0.4])
ratio = tunnelling(rotation @ r_test) / tunnelling(r_test)
assert abs(ratio - eigen[1] * np.conj(eigen[-1])) < 1e-8
assert abs(tunnelling(np.zeros(2))) < 1e-12

# --- The hole potential is deepest at the metal-on-metal site r = 0
s = np.arange(60) / 60
cell = np.linalg.inv(g[:2]).T * 2 * np.pi
r_grid = s[:, None, None] * cell[0] + s[None, :, None] * cell[1]
potential = -2 * V * np.sum(np.cos(r_grid @ g.T + PHI), axis=-1)
assert np.argmin(potential) == 0

# --- Closed forms with three MoTe2 waves and one WSe2 wave
K0 = HB * Q**2 / MASS_M
E0 = K0 - 2 * V * np.cos(PHI)
S = 2 * np.sqrt(3) * V * np.sin(np.pi / 3 - PHI)
delta_formula = E0 + 3 * w**2 / S
hv_formula = K0 / Q * np.sqrt(3) * w / np.sqrt(S**2 + 3 * w**2)


def dirac_slope(model, delta, radius=1e-4):
    a = np.arange(6) * np.pi / 3 + 0.2
    p = radius * np.column_stack([np.cos(a), np.sin(a)])
    return direct_gap(model, p, delta) / (2 * radius)


four = make_model(1.1, phased)
assert len(four[1]) == 4
levels = np.linalg.eigvalsh(four[2][:3, :3]) + K0
assert abs(levels[0] - E0) < 1e-9 and abs(levels[1] - levels[0] - S) < 1e-9
assert abs(critical_delta(four) - delta_formula) < 1e-7
assert np.allclose(dirac_slope(four, delta_formula), hv_formula, rtol=3e-3)

# --- Second-order shift by outer waves, at a weak potential
weak = make_model(4.6, 0 * phased, depth=1.0)
e_weak = np.linalg.eigvalsh(hamiltonian(weak, [0, 0], 1e4))[0]
shift_weak = e_weak - (K0 - 2 * np.cos(PHI))
assert abs(shift_weak + (4 * np.cos(PHI)**2 + 1) / (3 * K0)) < 0.005
outer_shift = -V**2 * (4 * np.cos(PHI)**2 + 1) / (3 * K0)

# --- Full model: exact closing at kappa, linear and isotropic
full = make_model(4.6, phased)
delta_c = critical_delta(full)
closing = abs(signed_gap(delta_c, full))
assert closing < 1e-7
slopes = dirac_slope(full, delta_c)
hv = slopes.mean()
assert np.ptp(slopes) / hv < 3e-3
assert np.allclose(dirac_slope(full, delta_c, 2e-4), hv, rtol=5e-3)
assert abs(hv / hv_formula - 1) < 0.15          # outer waves omitted in formula
assert abs(delta_c - delta_formula) < 1.5       # same reason, meV
large = make_model(6.2, phased)
delta_large = critical_delta(large)
hv_large = dirac_slope(large, delta_large).mean()
assert abs(delta_large - delta_c) < 0.02 and abs(hv_large / hv - 1) < 0.01

# --- Berry flux inside a small circle around kappa, both signs of the mass
circle = np.arange(60) * 2 * np.pi / 60
P_LOOP = 5e-4
p_loop = P_LOOP * np.column_stack([np.cos(circle), np.sin(circle)])
local_flux, local_formula = [], []
for side in (1, -1):          # +1 before inversion, -1 after
    d = delta_c + side * 0.006
    u = np.linalg.eigh(hamiltonian(full, p_loop, d))[1][..., 0]
    phase = np.angle(np.prod(overlap(u, np.roll(u, -1, axis=0))))
    local_flux.append(-phase / (2 * np.pi))
    m = abs(signed_gap(d, full)) / 2
    local_formula.append(side * 0.5 * (1 - m / np.hypot(m, hv * P_LOOP)))
assert np.allclose(local_flux, local_formula, atol=0.015)

# --- Chern numbers over the whole zone
small = make_model(3.7, phased)
c_before = chern(small, delta_c + STEP)
c_after = chern(small, delta_c - STEP)
c_coarse = chern(small, delta_c - STEP, mesh=24)
c_other = chern(make_model(3.7, phased, valley=-1), delta_c - STEP)
for value, target in ((c_before, 0), (c_after, -1), (c_coarse, -1), (c_other, 1)):
    assert abs(value - target) < 0.02

# --- Control: without the phases the crossing is avoided and C stays zero
plain = w * np.ones(3)
control = make_model(4.6, plain)
control_gap = abs(signed_gap(critical_delta(control), control))
assert abs(control_gap / (2 * np.sqrt(3) * w) - 1) < 0.05
assert signed_gap(delta_c - STEP, control) < 0
c_control = chern(make_model(3.7, plain), delta_c - STEP)
assert abs(c_control) < 0.02

# --- Broken threefold symmetry: the Dirac point moves but survives
uneven = phased * np.array([1 + STRAIN, 1, 1])
strained = make_model(4.6, uneven)
reference = np.linalg.eigh(hamiltonian(full, [0, 0], delta_c + 0.5))[1][:, :2]


def pseudo_field(x):
    """Two-level splitting vector; x = (100 px, 100 py, Delta - delta_c)."""
    h = hamiltonian(strained, [x[0] / 100, x[1] / 100], delta_c + x[2])
    e, u = np.linalg.eigh(h)
    left, _, right = np.linalg.svd(reference.conj().T @ u[:, :2])
    o = left @ right
    two = o @ np.diag(e[:2]) @ o.conj().T
    return [two[0, 1].real, two[0, 1].imag, (two[0, 0] - two[1, 1]).real / 2]


root = fsolve(pseudo_field, [0.1, 0.1, 0.0], xtol=1e-11)
moved = np.hypot(root[0], root[1]) / 100
moved_formula = STRAIN * S * Q / (3 * K0)
gap_moved = direct_gap(strained, root[:2] / 100, delta_c + root[2])
assert gap_moved < 1e-5
assert abs(moved / moved_formula - 1) < 0.2     # first order in the asymmetry
c_strained = chern(make_model(3.7, uneven), delta_c - STEP)
assert abs(c_strained + 1) < 0.02

# --- Direct and indirect gaps: fine polar patch at kappa plus a zone mesh
radii = np.concatenate([[0], np.geomspace(0.002, 0.3, 36)])
polar = np.arange(12) * np.pi / 6
patch = np.array([[r * np.cos(a), r * np.sin(a)] for r in radii for a in polar])
s = np.arange(12) / 12 - 0.5
zone = (s[:, None, None] * g[0] + s[None, :, None] * g[1]).reshape(-1, 2)
sample = np.vstack([patch, zone])


def gaps(delta):
    e = np.linalg.eigvalsh(hamiltonian(full, sample, delta))
    return np.min(e[:, 1] - e[:, 0]), np.min(e[:, 1]) - np.max(e[:, 0])


direct_before, indirect_before = gaps(delta_c + STEP)
direct_after, indirect_after = gaps(delta_c - STEP)
assert min(direct_before, direct_after) > 0.3
scan = [0.02, 0.05, 0.1, 0.2, 0.4, 0.8]
indirect_scan = [gaps(delta_c - x)[1] for x in scan]
best = int(np.argmax(indirect_scan))

# --- Field scale and sizes of neglected effects
field_layer = (OFFSET - delta_c) / LAYER_DISTANCE * 0.01     # mV/nm to MV/cm
field_external = EPS_LAYER * field_layer
field_gate = field_external / EPS_GATE
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * EPS_COULOMB * A_MOIRE * 1e-9) * 1e3
thermal = sc.k * TEMPERATURE / sc.e * 1e3
e_gamma = np.linalg.eigvalsh(hamiltonian(full, -q[0], delta_c))[0]
e_kappa = np.linalg.eigvalsh(hamiltonian(full, [0, 0], delta_c))[0]
delta_wpot = critical_delta(make_model(4.6, phased, w_depth=V_WSE2))

print(f"Input moire period: {A_MOIRE:.1f} nm")
print(f"Input masses MoTe2, WSe2: {MASS_M}, {MASS_W} m_e")
print(f"Input V: {V:.1f} meV, phase: {np.degrees(PHI):.0f} deg")
print(f"Input tunnelling w: {w:.1f} meV")
print(f"Input zero-field offset: {OFFSET:.0f} meV")
print(f"Input layer distance: {LAYER_DISTANCE} nm")
print(f"Input permittivities layer, gate: {EPS_LAYER}, {EPS_GATE}")
print(f"Corner wavevector q: {Q:.4f} 1/nm")
print(f"MoTe2 kinetic energy K0 at corner: {K0:.2f} meV")
print(f"WSe2 rise from kappa to other corner: {HB*Q**2/MASS_W:.1f} meV")
print(f"E0, three waves: {E0:.2f} meV")
print(f"Splitting S = E1-E0, three waves: {S:.2f} meV")
print(f"Second-order outer-wave shift of E0: {outer_shift:.2f} meV")
print(f"Tunnelling rotation phase: {np.degrees(np.angle(ratio)):.1f} deg")
print(f"Critical Delta, four-wave formula: {delta_formula:.2f} meV")
print(f"Critical Delta, full model: {delta_c:.3f} meV")
print(f"Gap left at kappa at critical Delta: {closing:.1e} meV")
print(f"hbar v, four-wave formula: {hv_formula:.2f} meV nm")
print(f"hbar v, full model: {hv:.2f} meV nm")
print(f"Dirac velocity, full model: {hv*1e-12*sc.e/sc.hbar:.3e} m/s")
print(f"Cutoff shift of critical Delta: {delta_large-delta_c:.1e} meV")
print(f"Cutoff shift of hbar v: {hv_large-hv:.1e} meV nm")
print(f"Local flux/2pi before, after: {local_flux[0]:.3f}, {local_flux[1]:.3f}")
print(f"Same, Dirac formula: {local_formula[0]:.3f}, {local_formula[1]:.3f}")
print(f"Step of Delta either side: {STEP:.1f} meV")
print(f"Chern number before inversion: {c_before:.4f}")
print(f"Chern number after inversion: {c_after:.4f}")
print(f"Mesh shift 24 to 36 of Chern number: {c_after-c_coarse:.1e}")
print(f"Chern number after, other valley: {c_other:.4f}")
print(f"Control without phases, gap at kappa: {control_gap:.2f} meV")
print(f"Control, 2 sqrt(3) w: {2*np.sqrt(3)*w:.2f} meV")
print(f"Control, Chern number after: {c_control:.4f}")
print(f"Tunnelling asymmetry: {100*STRAIN:.0f} percent")
print(f"Dirac point moved by: {moved:.5f} 1/nm")
print(f"Same, first-order formula: {moved_formula:.5f} 1/nm")
print(f"Chern number after, asymmetric: {c_strained:.4f}")
print(f"Direct gap before, after: {direct_before:.2f}, {direct_after:.2f} meV")
print(f"Indirect gap before: {indirect_before:.2f} meV")
print(f"Indirect gap after: {indirect_after:.2f} meV")
print(f"Largest indirect gap in scan after: {indirect_scan[best]:.3f} meV")
print(f"  found at Delta below critical by: {scan[best]:.2f} meV")
print(f"Critical field in the bilayer: {field_layer:.3f} MV/cm")
print(f"Critical external field D/eps0: {field_external:.2f} MV/cm")
print(f"Field in gate dielectric: {field_gate:.2f} MV/cm")
print(f"Rough gate breakdown field: {BREAKDOWN:.0f} MV/cm")
print(f"MoTe2 band rise gamma to kappa: {e_kappa-e_gamma:.1f} meV")
print(f"Coulomb energy at one period, eps {EPS_COULOMB:.0f}: {coulomb:.1f} meV")
print(f"Thermal energy at {TEMPERATURE:.0f} K: {thermal:.3f} meV")
print(f"Rough monolayer gap: {GAP_MONOLAYER:.0f} meV")
print(f"Non-parabolic shift K0^2/gap: {K0**2/GAP_MONOLAYER:.2f} meV")
print(f"Trial WSe2 moire potential: {V_WSE2:.1f} meV")
print(f"  its shift of critical Delta: {delta_wpot-delta_c:.3f} meV")
print("no test failed")
```

It prints:

```
Input moire period: 5.0 nm
Input masses MoTe2, WSe2: 0.6, 0.4 m_e
Input V: 5.0 meV, phase: 15 deg
Input tunnelling w: 2.0 meV
Input zero-field offset: 100 meV
Input layer distance: 0.7 nm
Input permittivities layer, gate: 7.0, 3.0
Corner wavevector q: 0.8378 1/nm
MoTe2 kinetic energy K0 at corner: 44.57 meV
WSe2 rise from kappa to other corner: 66.8 meV
E0, three waves: 34.91 meV
Splitting S = E1-E0, three waves: 12.25 meV
Second-order outer-wave shift of E0: -0.88 meV
Tunnelling rotation phase: 120.0 deg
Critical Delta, four-wave formula: 35.89 meV
Critical Delta, full model: 34.951 meV
Gap left at kappa at critical Delta: 3.1e-13 meV
hbar v, four-wave formula: 14.48 meV nm
hbar v, full model: 13.86 meV nm
Dirac velocity, full model: 2.106e+04 m/s
Cutoff shift of critical Delta: -1.1e-07 meV
Cutoff shift of hbar v: -7.6e-08 meV nm
Local flux/2pi before, after: 0.310, -0.315
Same, Dirac formula: 0.313, -0.313
Step of Delta either side: 3.0 meV
Chern number before inversion: -0.0000
Chern number after inversion: -1.0000
Mesh shift 24 to 36 of Chern number: -1.9e-09
Chern number after, other valley: 1.0000
Control without phases, gap at kappa: 6.91 meV
Control, 2 sqrt(3) w: 6.93 meV
Control, Chern number after: -0.0000
Tunnelling asymmetry: 10 percent
Dirac point moved by: 0.00775 1/nm
Same, first-order formula: 0.00767 1/nm
Chern number after, asymmetric: -1.0000
Direct gap before, after: 2.75, 1.73 meV
Indirect gap before: 2.75 meV
Indirect gap after: -1.11 meV
Largest indirect gap in scan after: 0.029 meV
  found at Delta below critical by: 0.40 meV
Critical field in the bilayer: 0.929 MV/cm
Critical external field D/eps0: 6.50 MV/cm
Field in gate dielectric: 2.17 MV/cm
Rough gate breakdown field: 5 MV/cm
MoTe2 band rise gamma to kappa: 35.3 meV
Coulomb energy at one period, eps 10: 28.8 meV
Thermal energy at 1 K: 0.086 meV
Rough monolayer gap: 1100 meV
Non-parabolic shift K0^2/gap: 1.81 meV
Trial WSe2 moire potential: 2.0 meV
  its shift of critical Delta: 0.103 meV
no test failed
```
